# Aluminium Acceptor Holes in HfO2: Semilocal Spreading and Hybrid Localization: a program that tests the result

```python
"""Why a semilocal functional spreads an acceptor hole and a tuned hybrid may not.
Result under test: with E = -t sum_{i!=j} c_i c_j - (L/2) sum c_i^4 and sum c_i^2 = 1,
the hole leaves the uniform state for one site at L = 2(N-1)t.
N: oxygen sites; t > 0: hopping; L = lam - K; lam: lattice curvature;
K = A(1/eps - alpha): spurious electronic curvature; A: unscreened self-repulsion
left by semilocal exchange; eps: electronic dielectric constant;
alpha: exact-exchange fraction. All model energies are in eV.
The sign and alpha dependence of K are tested on fractionally ionized NO.
"""
import numpy as np
from scipy.optimize import minimize
from scipy import constants as const
from pyscf import gto, dft

HARTREE = const.physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(4)


def hopping_matrix(n, t):
    return -t * (np.ones((n, n)) - np.eye(n))


def energy(c, h, attraction):
    return c @ h @ c - 0.5 * attraction * np.sum(c**4)


def ground(h, attraction):
    """Lowest minimum found from localized, uniform and random starts."""
    n = len(h)

    def value_and_gradient(x):
        norm = np.linalg.norm(x)
        c = x / norm
        g = 2 * h @ c - 2 * attraction * c**3
        return energy(c, h, attraction), (g - c * (c @ g)) / norm

    starts = list(np.eye(n) + 0.15) + [np.ones(n)]
    starts += list(rng.normal(size=(4, n)))
    best = None
    for x in starts:
        res = minimize(value_and_gradient, x, jac=True, method="BFGS",
                       options={"gtol": 1e-8})
        if best is None or res.fun < best[0]:
            best = (res.fun, res.x / np.linalg.norm(res.x))
    return best[0], best[1]**2


def participation(weights):
    return 1 / np.sum(weights**2)


# ---- Fractionally ionized NO: real density-functional curvatures ----
bond = 1.15
mol = gto.M(atom=f"N 0 0 0; O 0 0 {bond}", basis="6-31g", spin=1, verbose=0)
grid = dft.gen_grid.Grids(mol)
grid.level = 2
grid.build()
is_px = np.array(["px" in label for label in mol.ao_labels()])
overlap = mol.intor("int1e_ovlp")


def pi_star_x(coeff):
    share = np.sum(coeff[is_px]**2, axis=0) / np.sum(coeff**2, axis=0)
    return np.flatnonzero(share > 0.5)[1]


def solve_no(alpha, hole, start=None):
    """Self-consistent NO with a fractional hole in one real pi* orbital."""
    mf = dft.UKS(mol)
    mf.xc = f"{alpha:.6f}*HF + {1 - alpha:.6f}*PBE, PBE"
    mf.grids = grid
    mf.conv_tol = 1e-8
    mf.max_cycle = 150

    def occupations(mo_energy=None, mo_coeff=None):
        if mo_coeff is None:
            mo_coeff = mf.mo_coeff
        nmo = mo_coeff[0].shape[1]
        occ = np.zeros((2, nmo))
        occ[1, :7] = 1
        if hole == 1:
            occ[0, :7] = 1
        else:
            j = pi_star_x(mo_coeff[0])
            occ[0, [i for i in range(nmo) if i != j][:7]] = 1
            occ[0, j] = 1 - hole
        return occ

    mf.get_occ = occupations
    mf.kernel(dm0=start)
    assert mf.converged
    return mf


def no_curvature(alpha):
    """Relaxed curvature, frozen-orbital curvature, energies, starting data."""
    cation = solve_no(alpha, 1)
    pair = cation.mo_coeff[0][:, 7:9]
    pick = np.argmax(np.sum(pair[is_px]**2, axis=0))
    orbital = pair[:, pick] * is_px
    orbital = orbital / np.sqrt(orbital @ overlap @ orbital)
    base = np.asarray(cation.make_rdm1())
    added = np.array([np.outer(orbital, orbital), np.zeros_like(overlap)])
    neutral = solve_no(alpha, 0, base + added)
    half = solve_no(alpha, 0.5, base + 0.5 * added)
    e = np.array([neutral.e_tot, half.e_tot, cation.e_tot]) * HARTREE
    relaxed = 4 * (e[0] - 2 * e[1] + e[2])
    phi = neutral.mo_coeff[0][:, pi_star_x(neutral.mo_coeff[0])]
    removed = np.array([np.outer(phi, phi), np.zeros_like(overlap)])
    full = np.asarray(neutral.make_rdm1())
    f = [neutral.energy_tot(dm=full - q * removed) * HARTREE
         for q in (0, 0.5, 1)]
    frozen = 4 * (f[0] - 2 * f[1] + f[2])
    return relaxed, frozen, e, base, added


k_pbe, frozen_pbe, e_pbe, base, added = no_curvature(0.0)
k_full, frozen_full, _, _, _ = no_curvature(1.0)
assert k_pbe > 0 > k_full
assert frozen_pbe > k_pbe and frozen_full > k_full
assert abs(frozen_full) < 0.2 * frozen_pbe
alpha_no = k_pbe / (k_pbe - k_full)
k_tuned, _, _, _, _ = no_curvature(alpha_no)
# Orbital response depends on alpha, so linear interpolation is approximate.
assert abs(k_tuned) < 0.1 * (k_pbe - k_full)
quarter = solve_no(0.0, 0.25, base + 0.75 * added).e_tot * HARTREE
four_share = 4 * quarter - 3 * e_pbe[0] - e_pbe[2]
four_law = -3 * k_pbe / 8
# Cubic and higher terms in the hole charge limit the quadratic law.
assert abs(four_share / four_law - 1) < 0.2
print(f"NO bond length, 6-31G basis: {bond:.2f} angstrom")
print(f"NO curvature, PBE: {k_pbe:.2f} eV")
print(f"NO curvature, full exact exchange + PBE corr.: {k_full:.2f} eV")
print(f"NO frozen-orbital curvature, PBE: {frozen_pbe:.2f} eV")
print(f"NO frozen-orbital curvature, full exchange: {frozen_full:.2f} eV")
print(f"NO interpolated zero-curvature alpha: {alpha_no:.3f}")
print(f"NO recomputed curvature at that alpha: {k_tuned:.2f} eV")
print(f"PBE: one hole on 4 distant NO minus on 1: {four_share:.2f} eV")
print(f"Quadratic-law value of the same energy: {four_law:.2f} eV")

# ---- Localization threshold from global minimization ----
for n in (3, 4, 5):
    low, high = 1.0, 3.0 * n
    for _ in range(17):
        middle = (low + high) / 2
        _, w = ground(hopping_matrix(n, 1.0), middle)
        if w.max() > 0.5:
            high = middle
        else:
            low = middle
    assert abs(high - 2 * (n - 1)) < 2e-3
    _, w = ground(hopping_matrix(n, 1.0), high + 1e-4)
    assert abs(w.max() - (n - 1) / n) < 5e-3
    print(f"N={n}: numerical threshold/t {high:.3f}, top weight {w.max():.3f}")
    u = np.ones(n) / np.sqrt(n)
    d = np.zeros(n)
    d[:2] = [1, -1]
    for factor, sign in ((0.98, 1), (1.02, -1)):
        strength = factor * n**2 / 2
        v = u + 1e-3 * d
        v /= np.linalg.norm(v)
        change = (energy(v, hopping_matrix(n, 1.0), strength)
                  - energy(u, hopping_matrix(n, 1.0), strength))
        assert sign * change > 0

# ---- Rough HfO2:Al example ----
N, t, lam, A, eps = 4, 0.20, 2.0, 12.0, 4.0
h = hopping_matrix(N, t)


def spurious(alpha):
    return A * (1 / eps - alpha)


alpha_star = 1 / eps
threshold = 2 * (N - 1) * t
alpha_c = alpha_star - (lam - threshold) / A
print(f"Model: N={N}, t={t:.2f} eV, lambda={lam:.2f} eV")
print(f"Model: A={A:.1f} eV, eps={eps:.1f}, R={A * (1 - 1 / eps):.1f} eV")
print(f"Threshold of lambda-K: {threshold:.2f} eV")
print(f"Localization alpha: {alpha_c:.3f}; tuned alpha: {alpha_star:.3f}")
assert ground(h, lam - spurious(alpha_c - 0.005))[1].max() < 0.3
assert ground(h, lam - spurious(alpha_c + 0.005))[1].max() > 0.7
one = np.eye(N)[0]
uniform = np.ones(N) / np.sqrt(N)
hop_part = energy(uniform, h, 0) - energy(one, h, 0)
lattice_part = energy(uniform, 0 * h, lam) - energy(one, 0 * h, lam)
print(f"Spread minus one-site, hopping: {hop_part:.3f} eV")
print(f"Spread minus one-site, lattice: {lattice_part:.3f} eV")
for alpha in (0.0, alpha_star):
    K = spurious(alpha)
    spurious_part = energy(uniform, 0 * h, -K) - energy(one, 0 * h, -K)
    total = hop_part + lattice_part + spurious_part
    e_min, w = ground(h, lam - K)
    gain = energy(uniform, h, lam - K) - e_min
    print(f"alpha={alpha:.2f}: K={K:.2f}, spurious part={spurious_part:.3f} eV")
    print(f"  spread minus one-site total={total:.3f} eV")
    print(f"  top weight={w.max():.3f}, participation={participation(w):.2f}")
    print(f"  uniform minus optimized energy={gain:.3f} eV")
    assert (w.max() < 0.3) if alpha == 0 else (w.max() > 0.9)

t_wide, alpha_excess = 0.40, 0.50
wide = hopping_matrix(N, t_wide)
w_true = ground(wide, lam)[1]
w_false = ground(wide, lam - spurious(alpha_excess))[1]
assert w_true.max() < 0.3 and w_false.max() > 0.7
print(f"t={t_wide:.2f} eV: top weight at tuned alpha {w_true.max():.3f}")
print(f"  top weight at alpha={alpha_excess:.2f}: {w_false.max():.3f}")


# ---- Fast electronic and slow ionic polarization on two sites ----
def two_site_levels(hop, omega, curvature, size):
    g = np.sqrt(curvature * omega / 2)
    b = np.diag(np.sqrt(np.arange(1, size)), 1)
    sx = np.array([[0, 1], [1, 0]])
    sz = np.diag([1, -1])
    H = (-hop * np.kron(sx, np.eye(size))
         + omega * np.kron(np.eye(2), b.T @ b)
         + g / np.sqrt(2) * np.kron(sz, b + b.T))
    return np.linalg.eigvalsh(H)[:2] - curvature / 4


R, omega_fast, omega_slow = A * (1 - 1 / eps), 15.0, 0.05
fast = two_site_levels(t, omega_fast, R, 50)
slow = two_site_levels(t, omega_slow, lam, 110)
fast_split, slow_split = fast[1] - fast[0], slow[1] - slow[0]
fast_law = 2 * t * np.exp(-R / (2 * omega_fast))
mean_e, mean_w = ground(hopping_matrix(2, t), R)
slow_e, _ = ground(hopping_matrix(2, t), lam)
assert abs(fast_split - fast_law) < 0.01
assert mean_w.max() > 0.99 and fast[0] < mean_e
assert slow_split < 1e-3 * t and abs(slow[0] - slow_e) < 0.01
print(f"Fast mode {omega_fast:.1f} eV: exact splitting {fast_split:.4f} eV")
print(f"  reduced-hopping formula: {fast_law:.4f} eV")
print(f"  false mean-field top weight: {mean_w.max():.4f}")
print(f"  exact / mean-field energy: {fast[0]:.4f} / {mean_e:.4f} eV")
print(f"Slow mode {omega_slow:.2f} eV: splitting about {max(slow_split, 1e-10):.1e} eV")
print(f"  exact / classical-lattice energy: {slow[0]:.4f} / {slow_e:.4f} eV")

# ---- Effects left out of the four-site example ----
offset, outer_level, outer_hop = 0.20, 0.50, 0.05
uneven = h.copy()
uneven[0, 0] -= offset
extended = hopping_matrix(8, outer_hop)
extended[:4, :4] = h
extended[4:, 4:] += outer_level * np.eye(4)
cases = ((f"Hole energy on one O lower by {offset:.2f} eV", uneven),
         (f"Hole energy on outer O +{outer_level:.2f} eV, hop {outer_hop:.2f} eV", extended),
         ("Opposite hopping sign", -h))
for name, matrix in cases:
    ws = ground(matrix, lam - spurious(0))[1]
    wt = ground(matrix, lam)[1]
    assert participation(ws) > 3 and wt.max() > 0.8
    print(f"{name}: semilocal participation {participation(ws):.2f}")
    print(f"  tuned top weight {wt.max():.3f}")

# Saddle with two equal large and two equal small amplitudes.
product = 4 * t / lam
plus, minus = np.sqrt(0.5 + product), np.sqrt(0.5 - product)
large, small = (plus + minus) / 2, (plus - minus) / 2
saddle = np.array([large, large, small, small])
gradient = 2 * h @ saddle - 2 * lam * saddle**3
multiplier = saddle @ gradient
assert np.linalg.norm(gradient - multiplier * saddle) < 1e-10
hessian = 2 * h - np.diag(6 * lam * saddle**2) - multiplier * np.eye(N)
tangent = np.linalg.svd(saddle[None, :])[2][1:]
assert np.sum(np.linalg.eigvalsh(tangent @ hessian @ tangent.T) < 0) == 1
barrier = energy(saddle, h, lam) - ground(h, lam)[0]
temperature = 300.0
kT = const.k * temperature / const.e
attempt = omega_slow * const.e / const.h
rate = attempt * np.exp(-barrier / kT)
assert barrier > 3 * kT
print(f"Hop barrier: {barrier:.3f} eV; kT at {temperature:.0f} K: {kT:.4f} eV")
print(f"Attempt frequency: {attempt:.2e} 1/s; rough classical hop rate to one given O: {rate:.1e} 1/s")
print("verified")
```

It prints:

```
NO bond length, 6-31G basis: 1.15 angstrom
NO curvature, PBE: 11.71 eV
NO curvature, full exact exchange + PBE corr.: -1.98 eV
NO frozen-orbital curvature, PBE: 14.01 eV
NO frozen-orbital curvature, full exchange: 0.13 eV
NO interpolated zero-curvature alpha: 0.855
NO recomputed curvature at that alpha: -0.12 eV
PBE: one hole on 4 distant NO minus on 1: -4.38 eV
Quadratic-law value of the same energy: -4.39 eV
N=3: numerical threshold/t 4.000, top weight 0.667
N=4: numerical threshold/t 6.000, top weight 0.750
N=5: numerical threshold/t 8.000, top weight 0.800
Model: N=4, t=0.20 eV, lambda=2.00 eV
Model: A=12.0 eV, eps=4.0, R=9.0 eV
Threshold of lambda-K: 1.20 eV
Localization alpha: 0.183; tuned alpha: 0.250
Spread minus one-site, hopping: -0.600 eV
Spread minus one-site, lattice: 0.750 eV
alpha=0.00: K=3.00, spurious part=-1.125 eV
  spread minus one-site total=-0.975 eV
  top weight=0.250, participation=4.00
  uniform minus optimized energy=0.000 eV
alpha=0.25: K=0.00, spurious part=0.000 eV
  spread minus one-site total=0.150 eV
  top weight=0.952, participation=1.10
  uniform minus optimized energy=0.224 eV
t=0.40 eV: top weight at tuned alpha 0.250
  top weight at alpha=0.50: 0.973
Fast mode 15.0 eV: exact splitting 0.2963 eV
  reduced-hopping formula: 0.2963 eV
  false mean-field top weight: 0.9995
  exact / mean-field energy: -4.6492 / -4.5044 eV
Slow mode 0.05 eV: splitting about 4.0e-09 eV
  exact / classical-lattice energy: -1.0205 / -1.0200 eV
Hole energy on one O lower by 0.20 eV: semilocal participation 3.92
  tuned top weight 0.963
Hole energy on outer O +0.50 eV, hop 0.05 eV: semilocal participation 4.52
  tuned top weight 0.946
Opposite hopping sign: semilocal participation 4.00
  tuned top weight 0.980
Hop barrier: 0.214 eV; kT at 300 K: 0.0259 eV
Attempt frequency: 1.21e+13 1/s; rough classical hop rate to one given O: 3.0e+09 1/s
verified
```
